# Axisymmetric Helicon Fields in a Uniform Cylinder and the Wall Condition: verification in Python

```python
"""
Result under test: in a uniform cold plasma cylinder with inertialess
electrons and fixed ions, the m=0 helicon wave exp(i(k z - omega t)) has
  Bz = C J0(T r), Btheta = (alpha/T) C J1(T r), Br = -i (k/T) C J1(T r),
  alpha = mu0 e n omega/(k B0), T^2 = alpha^2 - k^2,
and Br = 0 at the wall r = a requires J1(T a) = 0 with T a > 0.
Symbols: n electron density, B0 static axial field, C axial wave field on
the axis, k axial and T transverse wavenumber, omega angular frequency.
SI units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv, jve, jn_zeros, jnp_zeros

e, m_e, mu0 = const.e, const.m_e, const.mu_0
eps0, k_B = const.epsilon_0, const.k

# Rough typical parameters of a dense radio-frequency helicon source
a = 0.05
B0 = 0.1
n = 1e19
freq = 13.56e6
C = 1e-4
T_e_eV = 3.0
pressure_mTorr = 5.0
gas_temperature = 400.0
rate_en = 1e-13          # electron-neutral momentum transfer, m^3/s
ion_mass_u = 40.0
omega = 2 * np.pi * freq
G = mu0 * e * n * omega / B0


def axial_wavenumber(T):
    return np.sqrt((-T**2 + np.sqrt(T**4 + 4 * G**2)) / 2)


zeros = jn_zeros(1, 3)
T = zeros[0] / a
k = axial_wavenumber(T)
alpha = G / k


# Test 1: the fields obey the original vector equations in Cartesian form
def B_wave(p):
    x, y, z = p
    r = np.hypot(x, y)
    br = -1j * k / T * C * jv(1, T * r)
    bt = alpha / T * C * jv(1, T * r)
    bz = C * jv(0, T * r)
    return np.array([(br * x - bt * y) / r, (br * y + bt * x) / r,
                     bz]) * np.exp(1j * k * z)


def curl(field, p, h=2e-4):
    d = []
    for axis in range(3):
        s = np.zeros(3)
        s[axis] = h
        d.append((8 * (field(p + s) - field(p - s))
                  - field(p + 2 * s) + field(p - 2 * s)) / (12 * h))
    return np.array([d[1][2] - d[2][1], d[2][0] - d[0][2],
                     d[0][1] - d[1][0]])


def E_wave(p):
    J = curl(B_wave, p) / mu0
    return np.cross(J, np.array([0, 0, B0])) / (e * n)


faraday_error = 0.0
for p in np.array([[0.011, 0.007, 0.02], [-0.02, 0.025, 0.09],
                   [0.03, -0.031, -0.05]]):
    target = 1j * omega * B_wave(p)
    err = np.linalg.norm(curl(E_wave, p) - target) / np.linalg.norm(target)
    faraday_error = max(faraday_error, err)
    r = np.hypot(p[0], p[1])
    phase = np.exp(1j * k * p[2])
    E = E_wave(p)
    E_r = (E[0] * p[0] + E[1] * p[1]) / r
    E_t = (-E[0] * p[1] + E[1] * p[0]) / r
    E_r_formula = omega * alpha / (k * T) * C * jv(1, T * r) * phase
    E_t_formula = 1j * omega / T * C * jv(1, T * r) * phase
    scale = omega / k * C
    assert abs(E_r - E_r_formula) < 1e-6 * scale
    assert abs(E_t - E_t_formula) < 1e-6 * scale
assert faraday_error < 1e-6


# Test 2: radial eigenproblem for omega, with no Bessel functions.
# Unknowns are Br and Btheta at interior nodes; Br vanishes at axis and wall.
def matrix_frequencies(k_axial, density, N):
    h = a / N
    r = h * np.arange(1, N)
    r_half = h * (np.arange(N) + 0.5)
    flux_diff = np.zeros((N, N - 1))
    for i in range(N - 1):
        flux_diff[i, i] = r[i] / (h * r_half[i])
        flux_diff[i + 1, i] = -r[i] / (h * r_half[i + 1])
    Bz_from_Br = 1j / k_axial * flux_diff
    dBz = (Bz_from_Br[1:] - Bz_from_Br[:-1]) / h
    identity = np.eye(N - 1)
    J_r = -1j * k_axial * identity / mu0
    J_t = (1j * k_axial * identity - dBz) / mu0
    hall = (B0 / (e * density(r)))[:, None]
    E_t_matrix = -hall * J_r
    E_r_matrix = hall * J_t
    zero = np.zeros((N - 1, N - 1))
    system = np.block([[zero, -k_axial * E_t_matrix],
                       [k_axial * E_r_matrix, zero]])
    w = np.linalg.eigvals(system)
    assert np.max(np.abs(w.imag)) < 1e-6 * np.max(np.abs(w.real))
    return np.sort(w.real[w.real > 0])


def uniform(r):
    return n * np.ones_like(r)


w_matrix = matrix_frequencies(k, uniform, 200)[:3]
alpha_matrix = mu0 * e * n * w_matrix / (k * B0)
Ta_matrix = a * np.sqrt(alpha_matrix**2 - k**2)
assert np.allclose(Ta_matrix, zeros, rtol=1e-3)   # second-order grid error
assert abs(w_matrix[0] / omega - 1) < 1e-3

# Test 3: the wall condition means zero net axial wave flux
flux = quad(lambda r: 2 * np.pi * r * C * jv(0, T * r), 0, a,
            epsabs=1e-16)[0]
r_reverse = jn_zeros(0, 1)[0] / T
core_flux = quad(lambda r: 2 * np.pi * r * C * jv(0, T * r), 0,
                 r_reverse, epsabs=1e-16)[0]
assert abs(flux) < 1e-8 * core_flux


# Neglected effect: radial density profile with the same mean density
edge_ratio = 0.2


def parabolic(r):
    drop = 1 - edge_ratio
    return n * (1 - drop * (r / a)**2) / (1 - drop / 2)


def k_from_matrix(density):
    return brentq(lambda q: matrix_frequencies(q, density, 100)[0] / omega
                  - 1, 0.5 * k, 2 * k, xtol=1e-5)


k_uniform_matrix = k_from_matrix(uniform)
k_parabolic = k_from_matrix(parabolic)
assert abs(k_uniform_matrix / k - 1) < 2e-3       # second-order grid error

# Neglected effect: electron inertia and collisions. Two waves curl B = beta B
# are combined so that Etheta and Ez both vanish at a conducting wall.
omega_c = e * B0 / m_e
omega_p = np.sqrt(n * e**2 / (eps0 * m_e))
T_e = T_e_eV * e
debye = np.sqrt(eps0 * T_e / (n * e**2))
coulomb_log = np.log(12 * np.pi * n * debye**3)
nu_ei = (4 * np.sqrt(2 * np.pi) * n * e**4 * coulomb_log
         / (3 * (4 * np.pi * eps0)**2 * np.sqrt(m_e) * T_e**1.5))
n_gas = pressure_mTorr * 1e-3 * const.torr / (k_B * gas_temperature)
nu_en = n_gas * rate_en
nu = nu_ei + nu_en


def two_wave_roots(q, mass_factor):
    gamma = mass_factor * (omega + 1j * nu) / omega_c
    beta1 = 2 * G / (q + np.sqrt(q**2 - 4 * gamma * G))
    return beta1, G / (gamma * beta1)


def wall_mismatch(q, mass_factor):
    b1, b2 = two_wave_roots(q, mass_factor)
    T1, T2 = np.sqrt(b1**2 - q**2), np.sqrt(b2**2 - q**2)
    ratio = jve(1, T2 * a) / jve(0, T2 * a)
    return jv(1, T1 * a) / T1 - b1 / b2 * jv(0, T1 * a) * ratio / T2


def k_with_inertia(mass_factor):
    q0, q1 = k * (1 + 0.001j), k * (1.01 + 0.01j)
    f0, f1 = wall_mismatch(q0, mass_factor), wall_mismatch(q1, mass_factor)
    for _ in range(50):
        if abs(q1 - q0) < 1e-10 * k or f1 == f0:
            break
        q2 = q1 - f1 * (q1 - q0) / (f1 - f0)
        q0, f0 = q1, f1
        q1, f1 = q2, wall_mismatch(q2, mass_factor)
    assert abs(f1) < 1e-9 / T
    return q1


k_full = k_with_inertia(1.0)
k_light = k_with_inertia(0.1)
assert k_full.imag > 0
# The shift must fade in proportion to the electron mass
assert abs(abs((k_light - k) / (k_full - k)) - 0.1) < 0.02
beta1, beta2 = two_wave_roots(k_full, 1.0)

# Neglected effects: ion and displacement currents against the radial
# electron current, and thermal electrons
ion_cyclotron = e * B0 / (ion_mass_u * const.atomic_mass)
ion_current_ratio = ion_cyclotron / omega * alpha / k
displacement_ratio = omega * omega_c / omega_p**2 * alpha / k
phase_speed = omega / k
thermal_speed = np.sqrt(2 * T_e / m_e)

r_peak = jnp_zeros(1, 1)[0] / T
J1_peak = jv(1, T * r_peak)
Bz_wall = C * jv(0, T * a)

print(f"radius a = {a*100:.1f} cm")
print(f"static field B0 = {B0*1e3:.0f} mT")
print(f"density n = {n*1e-6:.1e} cm^-3")
print(f"frequency = {freq/1e6:.2f} MHz")
print(f"axial wave field on axis C = {C*1e3:.2f} mT")
print(f"omega = {omega:.4e} rad/s")
print(f"G = mu0 e n omega/B0 = {G*1e-4:.5f} cm^-2")
print("zeros of J1: " + ", ".join(f"{v:.4f}" for v in zeros))
print("T a from matrix: " + ", ".join(f"{v:.4f}" for v in Ta_matrix))
print(f"worst relative error in Faraday law = {faraday_error:.1e}")
print(f"net flux / core flux = {abs(flux/core_flux):.1e}")
print(f"T = {T/100:.4f} cm^-1")
print(f"k = {k/100:.4f} cm^-1")
print(f"alpha = {alpha/100:.4f} cm^-1")
print(f"wavelength = {200*np.pi/k:.2f} cm")
print(f"quarter wavelength = {50*np.pi/k:.2f} cm")
print(f"alpha/k = {alpha/k:.3f}")
for i, zero in enumerate(zeros):
    k_i = axial_wavenumber(zero / a)
    print(f"radial mode {i+1}: k = {k_i/100:.4f} cm^-1, "
          f"wavelength = {200*np.pi/k_i:.2f} cm")
print(f"radius where Bz reverses = {r_reverse*100:.3f} cm")
print(f"radius of peak Br and Btheta = {r_peak*100:.3f} cm")
print(f"peak J1 = {J1_peak:.4f}")
print(f"peak Br = {k/T*C*J1_peak*1e3:.4f} mT")
print(f"peak Btheta = {alpha/T*C*J1_peak*1e3:.4f} mT")
print(f"Bz at wall = {Bz_wall*1e3:.4f} mT")
print(f"wall surface current = {Bz_wall/mu0/100:.3f} A/cm")
print(f"peak Er = {omega*alpha/(k*T)*C*J1_peak/100:.3f} V/cm")
print(f"peak Etheta = {omega/T*C*J1_peak/100:.3f} V/cm")
print(f"electron temperature = {T_e_eV:.1f} eV")
print(f"gas pressure = {pressure_mTorr:.1f} mTorr")
print(f"gas temperature = {gas_temperature:.0f} K")
print(f"electron-neutral rate = {rate_en*1e6:.1e} cm^3/s")
print(f"ion mass = {ion_mass_u:.0f} u")
print(f"Coulomb logarithm = {coulomb_log:.2f}")
print(f"electron-ion collision frequency = {nu_ei:.2e} s^-1")
print(f"electron-neutral collision frequency = {nu_en:.2e} s^-1")
print(f"omega/omega_c = {omega/omega_c:.5f}")
print(f"nu/omega = {nu/omega:.3f}")
print(f"with inertia and collisions: Re k = {k_full.real/100:.4f} cm^-1")
print(f"shift of Re k = {100*(k_full.real/k-1):.2f} %")
print(f"amplitude damping length = {100/k_full.imag:.0f} cm")
print(f"helicon root |beta1| = {abs(beta1)/100:.4f} cm^-1")
print(f"second root |beta2| = {abs(beta2)/100:.2f} cm^-1")
print(f"parabolic profile edge/centre density = {edge_ratio:.1f}")
print(f"parabolic profile k = {k_parabolic/100:.4f} cm^-1")
print(f"profile shift of k = {100*(k_parabolic/k_uniform_matrix-1):.1f} %")
print(f"ion/electron radial current = {ion_current_ratio:.4f}")
print(f"displacement/electron radial current = {displacement_ratio:.1e}")
print(f"phase speed = {phase_speed*100:.3e} cm/s")
print(f"phase speed / thermal speed = {phase_speed/thermal_speed:.2f}")
print("all assertions hold")
```

It prints:

```
radius a = 5.0 cm
static field B0 = 100 mT
density n = 1.0e+13 cm^-3
frequency = 13.56 MHz
axial wave field on axis C = 0.10 mT
omega = 8.5200e+07 rad/s
G = mu0 e n omega/B0 = 0.17154 cm^-2
zeros of J1: 3.8317, 7.0156, 10.1735
T a from matrix: 3.8316, 7.0152, 10.1724
worst relative error in Faraday law = 1.6e-09
net flux / core flux = 2.0e-17
T = 0.7663 cm^-1
k = 0.2155 cm^-1
alpha = 0.7961 cm^-1
wavelength = 29.16 cm
quarter wavelength = 7.29 cm
alpha/k = 3.694
radial mode 1: k = 0.2155 cm^-1, wavelength = 29.16 cm
radial mode 2: k = 0.1218 cm^-1, wavelength = 51.59 cm
radial mode 3: k = 0.0842 cm^-1, wavelength = 74.59 cm
radius where Bz reverses = 3.138 cm
radius of peak Br and Btheta = 2.403 cm
peak J1 = 0.5819
peak Br = 0.0164 mT
peak Btheta = 0.0604 mT
Bz at wall = -0.0403 mT
wall surface current = -0.321 A/cm
peak Er = 2.390 V/cm
peak Etheta = 0.647 V/cm
electron temperature = 3.0 eV
gas pressure = 5.0 mTorr
gas temperature = 400 K
electron-neutral rate = 1.0e-07 cm^3/s
ion mass = 40 u
Coulomb logarithm = 10.14
electron-ion collision frequency = 5.67e+07 s^-1
electron-neutral collision frequency = 1.21e+07 s^-1
omega/omega_c = 0.00484
nu/omega = 0.808
with inertia and collisions: Re k = 0.2191 cm^-1
shift of Re k = 1.66 %
amplitude damping length = 343 cm
helicon root |beta1| = 0.7971 cm^-1
second root |beta2| = 34.56 cm^-1
parabolic profile edge/centre density = 0.2
parabolic profile k = 0.2710 cm^-1
profile shift of k = 25.8 %
ion/electron radial current = 0.0105
displacement/electron radial current = 1.7e-04
phase speed = 3.954e+08 cm/s
phase speed / thermal speed = 3.85
all assertions hold
```
